# HCl pressure deep inside a Knudsen pore during SiC infiltration: verification in Python

```python
"""
Result under test: in a closed Knudsen pore where CH3SiCl3 (MTS) -> SiC + 3 HCl,
    p_HCl = p_HCl(mouth) + 3 sqrt(M_HCl/M_MTS) (p0 - p_MTS),
so full conversion with no HCl at the mouth gives p_HCl/p0 = 3 sqrt(M_HCl/M_MTS).
p0: MTS pressure at the mouth; M: molar mass; D: Knudsen diffusivity;
s: sticking probability; r, L: pore radius and depth; phi: depth / decay length.
SI units inside the program; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

kB, NA, Rgas = const.k, const.N_A, const.R
torr = const.torr

# Standard atomic weights, g/mol
H, C, Si, Cl = 1.008, 12.011, 28.085, 35.45
M_mts = C + 3 * H + Si + 3 * Cl
M_hcl = H + Cl
M_h2 = 2 * H
M_sicl2 = Si + 2 * Cl
M_sic = Si + C
plateau = 3 * np.sqrt(M_hcl / M_mts)

# Chosen example
T = 1300.0
p0 = 5.0 * torr
p_h2 = 45.0 * torr
r = 50e-9
L = 500e-6
stick = 1e-6


def mean_speed(M):
    return np.sqrt(8 * Rgas * T / (np.pi * M * 1e-3))


# Maxwell distribution: impingement flux and mean speed by quadrature
for M in (M_mts, M_hcl):
    m = M * 1e-3 / NA
    vt = np.sqrt(kB * T / m)
    weight = lambda u: np.exp(-u * u / 2) / np.sqrt(2 * np.pi)
    flux = vt * quad(lambda u: u * weight(u), 0, 12)[0]
    pressure = 2 * m * vt**2 * quad(lambda u: u * u * weight(u), 0, 12)[0]
    assert abs(flux / pressure * np.sqrt(2 * np.pi * m * kB * T) - 1) < 1e-8
    speed = vt * 4 * np.pi * quad(
        lambda u: u**3 * np.exp(-u * u / 2) / (2 * np.pi)**1.5, 0, 12)[0]
    assert abs(speed / mean_speed(M) - 1) < 1e-8


def disc_view(h):
    """View factor between equal coaxial discs, distance h in radii."""
    return 2 / (2 + h * h + h * np.sqrt(h * h + 4))


# Net plane flux per unit emission gradient is 2 r times this integral;
# number density is 4 * impingement flux / mean speed.
view_integral = quad(disc_view, 0, np.inf)[0]
knudsen_coefficient = 2 * view_integral / 4
assert abs(knudsen_coefficient - 2 / 3) < 1e-7


def ballistic_pore(s, yield_hcl, hcl_influx, length=100.0, n=500, beam=True):
    """Impingement on side rings and end disc; precursor influx is one.
    Mouth pressures here, p0 included, are those of the gas outside.
    beam=False removes the straight flights from mouth to end disc."""
    z = np.linspace(0, length, n + 1)
    d = length / n
    F = disc_view(abs(z[:, None] - z[None, :]))
    S = np.zeros((n + 1, n + 1))
    S[:n, :n] = F[1:, :-1] - F[:-1, :-1] - F[1:, 1:] + F[:-1, 1:]
    S[np.arange(n), np.arange(n)] += 2 * d
    to_end = disc_view(length - z[1:]) - disc_view(length - z[:-1])
    S[:n, n] = to_end
    S[n, :n] = to_end
    area = np.append(np.full(n, 2 * d), 1.0)
    mouth = np.append(disc_view(z[:-1]) - disc_view(z[1:]),
                      disc_view(length)) / area
    if not beam:
        mouth[-1] = 0
    G = S / area[:, None]
    eye = np.eye(n + 1)
    precursor = np.linalg.solve(eye - (1 - s) * G, mouth)
    hcl = np.linalg.solve(eye - G, G @ (yield_hcl * s * precursor)
                          + hcl_influx * mouth)
    return precursor, hcl


q_mts, q_hcl = ballistic_pore(0.1, 3, 0.0)
assert np.max(abs(q_hcl - 3 * (1 - q_mts))) < 1e-7
ballistic_ratio = q_hcl[-1] * np.sqrt(M_hcl / M_mts)
assert abs(ballistic_ratio / plateau - 1) < 1e-3
# Straight flights supply most of the precursor left at the end
q_short, _ = ballistic_pore(0.1, 3, 0.0, length=40.0, n=400)
q_blocked, _ = ballistic_pore(0.1, 3, 0.0, beam=False)
assert q_blocked[-1] < 0.5 * q_mts[-1]
# HCl at 0.2 p0 outside must add 0.2 p0 deep inside
_, q_extra = ballistic_pore(0.1, 3, 0.2 * np.sqrt(M_mts / M_hcl))
extra_ratio = q_extra[-1] * np.sqrt(M_hcl / M_mts)
assert abs(extra_ratio - ballistic_ratio - 0.2) < 1e-7
# Decomposed feed: equal pressures of SiCl2 and HCl at the mouth,
# with methane supplying the carbon for SiC
decomposed = 1 + 2 * np.sqrt(M_hcl / M_sicl2)
_, q_dec = ballistic_pore(0.1, 2, np.sqrt(M_sicl2 / M_hcl))
assert abs(q_dec[-1] * np.sqrt(M_hcl / M_sicl2) / decomposed - 1) < 1e-3


def diffusion_pore(rate, taper, inhibition, n=400):
    """Finite-volume pressures over p0, with depth scaled to one."""
    h = 1 / n
    x = (np.arange(n) + 0.5) * h
    faces = np.arange(n + 1) * h
    g = (1 - taper * faces)**3 / h**2
    g[0] *= 2
    g[-1] = 0
    A = np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1) - np.diag(g[1:-1], -1)
    source = np.zeros(n)
    source[0] = g[0]
    hcl = np.zeros(n)
    for iteration in range(100):
        k = rate * (1 - taper * x) / (1 + inhibition * hcl)
        mts = np.linalg.solve(A + np.diag(k), source)
        new = np.linalg.solve(np.sqrt(M_mts / M_hcl) * A, 3 * k * mts)
        change = np.max(abs(new - hcl))
        hcl = new
        if change < 1e-11:
            break
    assert change < 1e-9
    return x, mts, hcl


x, mts, hcl = diffusion_pore(400.0, 0.5, 1.0)
assert np.max(abs(hcl - plateau * (1 - mts))) < 1e-7
assert abs(hcl[-1] / plateau - 1) < 1e-3
tapered_ratio = hcl[-1]

D_mts = 2 / 3 * r * mean_speed(M_mts)
D_hcl = 2 / 3 * r * mean_speed(M_hcl)
k_surface = stick * mean_speed(M_mts) / 4
decay = np.sqrt(r * D_mts / (2 * k_surface))
phi = L / decay
x, mts, hcl = diffusion_pore(phi**2, 0.0, 0.0)
profile = np.cosh(phi * (1 - x)) / np.cosh(phi)
assert np.max(abs(mts / profile - 1)) < 2e-3
assert np.max(abs(hcl - plateau * (1 - profile))) < 1e-3
end_mts = 1 / np.cosh(phi)
end_hcl = plateau * (1 - end_mts)
# Direct beam striking the end, then diffusing back and reacting
beam_mts = disc_view(L / r) * mean_speed(M_mts) * decay / (4 * D_mts)
assert beam_mts < 0.1 * end_mts

# Rough hard-sphere diameters and gas viscosity for neglected effects
mass = np.array([M_mts, M_hcl, M_h2])
diameter = np.array([0.60, 0.33, 0.28]) * 1e-9
viscosity = 3e-5
sigma = (diameter[:, None] + diameter[None, :]) / 2
reduced = mass[:, None] * mass[None, :] / (mass[:, None] + mass[None, :])
reduced *= 1e-3 / NA
PD = 3 * kB * T / (8 * sigma**2) * np.sqrt(kB * T / (2 * np.pi * reduced))


def dusty_gas(radius):
    """Deep HCl/p0 with wall collisions, gas collisions and viscous flow."""
    DK = 2 / 3 * radius * mean_speed(mass)
    nu = np.array([1.0, -3.0, 0.0])
    B = radius**2 / (8 * viscosity)

    def slopes(p_mts, y):
        p = np.array([p_mts, y[0], y[1]])
        dP = -np.sum(nu / DK) / (1 + B * np.sum(p / DK))
        mutual = np.sum((nu[:, None] * p[None, :]
                         - p[:, None] * nu[None, :]) / PD, axis=1)
        dp = -nu / DK - mutual - B * p / DK * dP
        return dp[1:] / dp[0]

    sol = solve_ivp(slopes, (p0, 0), [0, p_h2], method="LSODA",
                    rtol=1e-8, atol=1e-7)
    assert sol.success
    return sol.y[0, -1] / p0, sol.y[1, -1] / p_h2


assert abs(dusty_gas(1e-10)[0] / plateau - 1) < 1e-3
dusty = [dusty_gas(a) for a in (r, 500e-9, 5e-6)]
assert abs(dusty[0][0] / plateau - 1) < 0.03

# External stagnant film, pore flux averaged over the whole outer surface.
# The binary HCl-H2 diffusivity ignores the 10% MTS in the film, which
# would raise the HCl at the mouth to nearly twice this estimate.
film, open_fraction = 5e-3, 0.1
uptake = D_mts / decay * np.tanh(phi)
D_film = PD[1, 2] / (p0 + p_h2)
film_hcl = 3 * open_fraction * uptake * film / D_film

cooling = 20.0
cool_ratio = plateau * np.sqrt((T - cooling) / T)

# Rough reaction enthalpies (J/mol) and entropies (J/mol/K), 1 bar standard


def equilibrium(dH, dS):
    return np.exp(-(dH - T * dS) / (Rgas * T))


hcl_bar = plateau * p0 / 1e5
h2_bar = p_h2 / 1e5
reverse_mts = hcl_bar**3 / equilibrium(180e3, 225) / (p0 / 1e5)
sicl4_share = 4 * np.sqrt(equilibrium(-300e3, -250) * hcl_bar**4) / hcl_bar
sicl2_share = 2 * np.sqrt(equilibrium(15e3, -55)
                          * hcl_bar**2 * h2_bar) / hcl_bar

impingement = p0 / np.sqrt(2 * np.pi * M_mts * 1e-3 / NA * kB * T)
density = 3200.0
growth = stick * impingement * M_sic * 1e-3 / NA / density
closure = r / growth
diffusion_time = L**2 / D_mts
assert diffusion_time < 1e-2 * closure


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Molar mass MTS", M_mts, "g/mol", ".3f")
show("Molar mass HCl", M_hcl, "g/mol", ".3f")
show("Plateau p_HCl/p0, formula", plateau, "", ".5f")
show("End ratio, ballistic, s=0.1, depth 100 r", ballistic_ratio, "", ".5f")
show("MTS flux left at end, depth 40 r", q_short[-1], "of mouth", ".2e")
show("MTS flux left at end, depth 100 r", q_mts[-1], "of mouth", ".2e")
show("Same, 100 r, direct beam removed", q_blocked[-1], "of mouth", ".2e")
show("Plateau ratio, tapered inhibited pore", tapered_ratio, "", ".5f")
show("Ballistic ratio with mouth HCl = 0.2 p0", extra_ratio, "", ".5f")
show("View-factor integral", view_integral, "", ".6f")
show("Knudsen coefficient D/(r v)", knudsen_coefficient, "", ".6f")
show("Temperature", T, "K", ".0f")
show("Mouth MTS pressure", p0 / torr, "Torr", ".2f")
show("Mouth hydrogen pressure", p_h2 / torr, "Torr", ".2f")
show("Pore radius", r * 1e9, "nm", ".1f")
show("Pore depth", L * 1e6, "um", ".1f")
show("Sticking probability", stick, "", ".1e")
show("Mean speed MTS", mean_speed(M_mts), "m/s", ".1f")
show("Mean speed HCl", mean_speed(M_hcl), "m/s", ".1f")
show("Knudsen diffusivity MTS", D_mts * 1e4, "cm2/s")
show("Knudsen diffusivity HCl", D_hcl * 1e4, "cm2/s")
show("Surface rate constant", k_surface * 100, "cm/s")
show("MTS decay length", decay * 1e6, "um", ".2f")
show("Depth / decay length phi", phi, "", ".3f")
for depth in (50e-6, 100e-6, 200e-6):
    pm = np.cosh(phi * (1 - depth / L)) / np.cosh(phi)
    print(f"At {depth*1e6:.0f} um: MTS {pm*p0/torr:.3f} Torr,"
          f" HCl {plateau*(1-pm)*p0/torr:.3f} Torr")
show("Closed-end MTS/p0, diffusion", end_mts, "", ".2e")
show("Closed-end MTS/p0 from direct beam, estimate", beam_mts, "", ".1e")
show("Closed-end MTS pressure", end_mts * p0 / torr, "Torr")
show("Closed-end HCl pressure", end_hcl * p0 / torr, "Torr", ".4f")
show("Closed-end HCl pressure", end_hcl * p0, "Pa", ".1f")
show("Full-conversion HCl pressure", plateau * p0 / torr, "Torr", ".4f")
print("Rough diameters MTS, HCl, H2:",
      ", ".join(f"{a*1e9:.2f}" for a in diameter), "nm")
show("Rough viscosity", viscosity, "Pa s", ".1e")
for a, result in zip((r, 500e-9, 5e-6), dusty):
    print(f"Dusty gas, radius {a*1e9:.0f} nm: HCl/p0 {result[0]:.4f},"
          f" H2/mouth H2 {result[1]:.4f}")
show("External film thickness", film * 1e3, "mm", ".1f")
show("Open area fraction", open_fraction, "", ".2f")
show("Film HCl-H2 diffusivity, rough", D_film * 1e4, "cm2/s", ".1f")
show("Film HCl at mouth / p0, MTS in film ignored", film_hcl, "", ".4f")
show("Interior cooling", cooling, "K", ".0f")
show("Plateau ratio with cooler interior", cool_ratio, "", ".4f")
show("Reverse-reaction MTS/p0, rough", reverse_mts, "", ".1e")
show("SiCl4 chlorine / HCl chlorine, rough", sicl4_share, "", ".1e")
show("SiCl2 chlorine / HCl chlorine, rough", sicl2_share, "", ".1e")
show("HCl/p0 for SiCl2 + HCl feed", decomposed, "", ".4f")
show("SiC density, rough", density / 1000, "g/cm3", ".1f")
show("Mouth SiC growth rate", growth * 3600 * 1e9, "nm/h", ".1f")
show("Mouth closure time", closure / 60, "min", ".2f")
show("MTS diffusion time L^2/D", diffusion_time * 1000, "ms", ".2f")
print("done: every assertion held")
```

Printed output:

```
Molar mass MTS: 149.470 g/mol
Molar mass HCl: 36.458 g/mol
Plateau p_HCl/p0, formula: 1.48163
End ratio, ballistic, s=0.1, depth 100 r: 1.48134
MTS flux left at end, depth 40 r: 1.59e-03 of mouth
MTS flux left at end, depth 100 r: 2.01e-04 of mouth
Same, 100 r, direct beam removed: 1.94e-05 of mouth
Plateau ratio, tapered inhibited pore: 1.48163
Ballistic ratio with mouth HCl = 0.2 p0: 1.68134
View-factor integral: 1.333333
Knudsen coefficient D/(r v): 0.666667
Temperature: 1300 K
Mouth MTS pressure: 5.00 Torr
Mouth hydrogen pressure: 45.00 Torr
Pore radius: 50.0 nm
Pore depth: 500.0 um
Sticking probability: 1.0e-06
Mean speed MTS: 429.1 m/s
Mean speed HCl: 868.9 m/s
Knudsen diffusivity MTS: 0.143 cm2/s
Knudsen diffusivity HCl: 0.2896 cm2/s
Surface rate constant: 0.01073 cm/s
MTS decay length: 57.74 um
Depth / decay length phi: 8.660
At 50 um: MTS 2.103 Torr, HCl 4.292 Torr
At 100 um: MTS 0.885 Torr, HCl 6.098 Torr
At 200 um: MTS 0.157 Torr, HCl 7.176 Torr
Closed-end MTS/p0, diffusion: 3.47e-04
Closed-end MTS/p0 from direct beam, estimate: 4.3e-06
Closed-end MTS pressure: 0.001733 Torr
Closed-end HCl pressure: 7.4056 Torr
Closed-end HCl pressure: 987.3 Pa
Full-conversion HCl pressure: 7.4082 Torr
Rough diameters MTS, HCl, H2: 0.60, 0.33, 0.28 nm
Rough viscosity: 3.0e-05 Pa s
Dusty gas, radius 50 nm: HCl/p0 1.4798, H2/mouth H2 0.9999
Dusty gas, radius 500 nm: HCl/p0 1.4646, H2/mouth H2 0.9986
Dusty gas, radius 5000 nm: HCl/p0 1.3701, H2/mouth H2 0.9906
External film thickness: 5.0 mm
Open area fraction: 0.10
Film HCl-H2 diffusivity, rough: 103.0 cm2/s
Film HCl at mouth / p0, MTS in film ignored: 0.0361
Interior cooling: 20 K
Plateau ratio with cooler interior: 1.4702
Reverse-reaction MTS/p0, rough: 4.4e-09
SiCl4 chlorine / HCl chlorine, rough: 1.2e-02
SiCl2 chlorine / HCl chlorine, rough: 9.0e-03
HCl/p0 for SiCl2 + HCl feed: 2.2138
SiC density, rough: 3.2 g/cm3
Mouth SiC growth rate: 298.4 nm/h
Mouth closure time: 10.05 min
MTS diffusion time L^2/D: 17.48 ms
done: every assertion held
```
